**Epitaxial front against randomly placed crystallites: mean thickness and its limits**

When an epitaxial front and randomly placed, point-like, misoriented crystallites of density \(N\) start together and grow at one common speed \(v\) until a deep amorphous layer is used up, the mean epitaxial thickness is \(\Gamma(4/3)\,[3/(4\pi N)]^{1/3}=0.554\,N^{-1/3}\), whatever the anneal temperature. The program grows 8000 columns step by step in time among random crystallites and asserts that their mean height agrees with the formula and is the same at 823 K, at 923 K and on a ramp. For \(N=10^{15}\ \mathrm{cm^{-3}}\) the formula gives 55.4 nm and the three simulations give 55.3 nm. The program also asserts that none of the sampled straight growth paths is blocked at equal speeds, while some are when the crystallites grow at half the speed of the front. Separate random sampling of contact heights tests the formulas for finite layer depth, finite initial crystallite radius and thermal nucleation. With a speed ratio \(r\) (crystallite to front) that changes from 0.500 to 0.583 between the two temperatures, the mean height of first contact falls from 106.5 nm to 92.8 nm, so the independence of temperature is lost.

## Numerical check

```python
"""
Result under test: an epitaxial front and randomly placed, misoriented crystallites
(density N)
start together and grow at one common speed until a deep amorphous layer is
used up. The mean epitaxial thickness is
    Gamma(4/3) * (3 / (4 pi N))**(1/3) = 0.554 * N**(-1/3),
whatever the anneal temperature.
Symbols: z = height above the original crystal/amorphous interface, N = density of
crystallites, v = growth speed, r = crystallite speed / front speed.
Lengths are in nm, times in s, temperatures in K, energies in eV unless labelled.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import gamma

rng = np.random.default_rng(20)
k_B = constants.k / constants.e            # eV/K
PER_CM3 = 1e-21                            # 1 cm^-3 expressed in nm^-3

# ---- inputs: rough typical values and chosen sensitivity parameters ----
density_cm3 = 1e15
density = density_cm3 * PER_CM3
layer_depth = 200.0
seed_radius = 1.5
speed_prefactor = 4.6e15                   # nm/s
activation = 2.7
T_low, T_high = 823.0, 923.0
ratio_low = 0.5                            # slower crystallites, value at T_low
activation_gap = 0.1                       # extra activation energy of crystallites
trial_nucleation_cm3 = 1e9                 # cm^-3 s^-1
stop_time = 400.0
spacing = density ** (-1 / 3)


def speed(T):
    return speed_prefactor * np.exp(-activation / (k_B * T))


def slow_ratio(T):
    return ratio_low * np.exp(-activation_gap / k_B * (1 / T - 1 / T_low))


# ---- derived formulas ----
def closed_mean(n):
    return gamma(4 / 3) * (3 / (4 * np.pi * n)) ** (1 / 3)


def survival(z, n):
    return np.exp(-4 * np.pi * n * z ** 3 / 3)


def first_contact_formula(n, r):
    return gamma(4 / 3) * (3 / (np.pi * r ** 2 * (1 + r) ** 2 * n)) ** (1 / 3)


def cap_volume(radius, height):
    return np.pi * height ** 2 * (3 * radius - height) / 3


def general_mean(n, depth=np.inf, start_radius=0.0, births=0.0):
    """births = nucleation rate / growth speed, in length^-4 (deep layer only)."""
    def integrand(z):
        radius = z + start_radius
        above = max(0.0, 2 * z + start_radius - depth)
        volume = (4 * np.pi * radius ** 3 / 3 - cap_volume(radius, start_radius)
                  - cap_volume(radius, above))
        return np.exp(-n * volume - np.pi * births * z ** 4 / 3)
    return quad(integrand, 0, min(depth, 4 * n ** (-1 / 3)), limit=200)[0]


mean_h = closed_mean(density)
median_h = (3 * np.log(2) / (4 * np.pi * density)) ** (1 / 3)
second_moment = gamma(5 / 3) * (3 / (4 * np.pi * density)) ** (2 / 3)
spread_h = np.sqrt(second_moment - mean_h ** 2)
coefficient = mean_h / spacing
assert abs(coefficient - 0.554) < 5e-4
assert abs(quad(survival, 0, 4 * spacing, args=(density,))[0] - mean_h) < 1e-6

# ---- time-stepped growth in a large layer, periodic sideways ----
side, top = 6000.0, 450.0
seed_count = int(round(density * side ** 2 * top))
seeds = rng.random((seed_count, 3)) * [side, side, top]
tree = cKDTree(seeds, boxsize=[side, side, 1e4])   # vertical period never felt
columns = rng.random((8000, 2)) * side


def grow(temperature_at, time_step, ratio_at):
    """Advance front and crystallites in time; a column stops when it is covered."""
    stopped = np.zeros(len(columns))
    active = np.arange(len(columns))
    front = radius = time = 0.0
    while active.size:
        T = temperature_at(time + time_step / 2)
        advance = speed(T) * time_step
        radius += ratio_at(T) * advance
        tips = np.column_stack([columns[active],
                                np.full(active.size, front + advance)])
        covered = tree.query(tips)[0] <= radius
        stopped[active[covered]] = front + advance / 2
        active = active[~covered]
        front += advance
        time += time_step
    return stopped


def equal(T):
    return 1.0


h_low = grow(lambda t: T_low, 15.0, equal)
h_high = grow(lambda t: T_high, 0.2, equal)
h_ramp = grow(lambda t: T_low + t, 0.4, equal)     # ramp of 1 K/s
assert abs(h_low.mean() - mean_h) < 1.5            # about four sampling errors
assert abs(h_high.mean() - h_low.mean()) < 0.3     # same seeds: step error only
assert abs(h_ramp.mean() - h_low.mean()) < 0.3
assert abs(h_low.std() - spread_h) < 1.0
assert abs(np.median(h_low) - median_h) < 2.0
heights = [25.0, 50.0, 75.0, 100.0]
for z in heights:
    assert abs(np.mean(h_high > z) - survival(z, density)) < 0.03

# anneal stopped early: temperature matters
partial = {}
for T, grown in ((T_low, h_low), (T_high, h_high)):
    reach = min(speed(T) * stop_time, 4 * spacing)
    partial[T] = quad(survival, 0, reach, args=(density,))[0]
    assert abs(np.minimum(grown, reach).mean() - partial[T]) < 1.5
assert partial[T_high] - partial[T_low] > 3.0

# unequal activation energies: temperature independence must fail
slow_sim, slow_formula = {}, {}
for T, step in ((T_low, 15.0), (T_high, 0.25)):
    slow_sim[T] = grow(lambda t: T, step, slow_ratio).mean()
    slow_formula[T] = first_contact_formula(density, slow_ratio(T))
    assert abs(slow_sim[T] - slow_formula[T]) < 4.0
assert slow_sim[T_low] - slow_sim[T_high] > 5.0


# ---- straight growth paths: blocked or free? ----
def owner(points, r):
    """-1 for the epitaxial front, else index of the seed that arrives first."""
    distance, index = tree.query(points)
    return np.where(points[:, 2] < distance / r, -1, index)


def blocked_fraction(r):
    points = rng.random((10000, 3)) * [side, side, layer_depth]
    label = owner(points, r)
    to_source = seeds[np.maximum(label, 0)] - points
    to_source[:, :2] -= side * np.round(to_source[:, :2] / side)
    epitaxial = label == -1
    to_source[epitaxial] = 0.0
    to_source[epitaxial, 2] = -points[epitaxial, 2]
    blocked = np.zeros(len(points), bool)
    for part in np.linspace(0.1, 0.9, 9):
        on_path = points + part * to_source
        on_path[:, :2] %= side
        blocked |= owner(on_path, r) != label
    return blocked.mean()


blocked_equal = blocked_fraction(1.0)
blocked_slow = blocked_fraction(ratio_low)
assert blocked_equal == 0.0
assert blocked_slow > 0.005


# ---- independent sampling of contact heights, lengths in units N^(-1/3) ----
def sampled_mean(depth=np.inf, start_radius=0.0, births=0.0, trials=20000):
    half, ceiling, roof = 1.5, min(depth, 1.5), min(depth, 3.0)
    volume = (2 * half) ** 2 * roof
    contact = np.full(trials, ceiling)
    for rate, born_late in ((1.0, False), (births * 1.5, True)):
        count = rng.poisson(trials * volume * rate)
        if count == 0:
            continue
        trial = rng.integers(0, trials, count)
        x, y = rng.uniform(-half, half, (2, count))
        h = rng.uniform(0, roof, count)
        # front height at which this crystallite had radius zero
        birth = rng.uniform(0, 1.5, count) if born_late else -start_radius
        still_amorphous = h > birth
        gap = np.where(still_amorphous, h - birth, 1.0)
        meet = (x ** 2 + y ** 2 + h ** 2 - birth ** 2) / (2 * gap)
        meet = np.where(still_amorphous, np.maximum(meet, 0.0), np.inf)
        np.minimum.at(contact, trial, meet)
    return contact.mean()


sample_plain = sampled_mean()
assert abs(sample_plain - coefficient) < 0.006     # about four sampling errors
for case in ({"depth": 0.8}, {"start_radius": 0.15}, {"births": 3.0}):
    predicted = general_mean(1.0, **case)
    assert abs(predicted - coefficient) > 0.01     # the effect is resolvable
    assert abs(sampled_mean(**case) - predicted) < 0.006

# ---- neglected effects for the example's own numbers ----
mean_depth = general_mean(density, depth=layer_depth)
mean_radius = general_mean(density, start_radius=seed_radius)
one_percent_births = brentq(
    lambda b: general_mean(density, births=b) - 0.99 * mean_h, 1e-13, 1e-7,
    xtol=1e-15)

print(f"crystallite density N: {density_cm3:.1e} cm^-3")
print(f"spacing N^(-1/3): {spacing:.1f} nm")
print(f"layer depth: {layer_depth:.0f} nm")
print(f"initial crystallite radius: {seed_radius:.1f} nm")
print(f"growth activation energy: {activation:.1f} eV")
print(f"growth speed prefactor: {speed_prefactor:.1e} nm/s")
print(f"Gamma(4/3): {gamma(4 / 3):.5f}")
print(f"(3/(4 pi))^(1/3): {(3 / (4 * np.pi)) ** (1 / 3):.5f}")
print(f"coefficient of N^(-1/3): {coefficient:.5f}")
print(f"coefficient, random sampling: {sample_plain:.3f}")
print(f"mean epitaxial thickness: {mean_h:.1f} nm = {mean_h * 1e-7:.2e} cm")
print(f"median thickness: {median_h:.1f} nm")
print(f"standard deviation of thickness: {spread_h:.1f} nm")
for z in heights:
    print(f"epitaxial fraction at {z:.0f} nm: {survival(z, density):.3f}")
for T in (T_low, T_high):
    print(f"growth speed at {T:.0f} K: {speed(T):.3f} nm/s")
    print(f"time to grow the mean thickness at {T:.0f} K: {mean_h / speed(T):.1f} s")
print(f"simulated thickness, {T_low:.0f} K: {h_low.mean():.1f} nm")
print(f"simulated thickness, {T_high:.0f} K: {h_high.mean():.1f} nm")
print(f"simulated thickness, 1 K/s ramp from {T_low:.0f} K: {h_ramp.mean():.1f} nm")
for T in (T_low, T_high):
    print(f"mean thickness after {stop_time:.0f} s at {T:.0f} K: {partial[T]:.1f} nm")
print(f"blocked straight paths, equal speeds: {100 * blocked_equal:.1f} %")
print(f"blocked straight paths, r = {ratio_low}: {100 * blocked_slow:.1f} %")
print(f"mean with finite layer depth: {mean_depth:.2f} nm")
print(f"mean with initial radius: {mean_radius:.2f} nm")
print(f"mean if N is doubled: {closed_mean(2 * density):.1f} nm")
print(f"mean if N is halved: {closed_mean(density / 2):.1f} nm")
print(f"trial nucleation rate: {trial_nucleation_cm3:.0e} cm^-3 s^-1")
for T in (T_low, T_high):
    births = trial_nucleation_cm3 * PER_CM3 / speed(T)
    loss = 100 * (1 - general_mean(density, births=births) / mean_h)
    limit = one_percent_births * speed(T) / PER_CM3
    print(f"thickness loss at trial rate, {T:.0f} K: {loss:.1e} %")
    print(f"nucleation rate for 1 % loss, {T:.0f} K: {limit:.1e} cm^-3 s^-1")
print(f"extra activation energy of slow crystallites: {activation_gap:.1f} eV")
for T in (T_low, T_high):
    print(f"speed ratio r at {T:.0f} K: {slow_ratio(T):.3f}")
    print(f"first-contact height, formula, {T:.0f} K: {slow_formula[T]:.1f} nm")
    print(f"first-contact height, simulated, {T:.0f} K: {slow_sim[T]:.1f} nm")
print("done: every assertion held")
```

Running it gives:

```
crystallite density N: 1.0e+15 cm^-3
spacing N^(-1/3): 100.0 nm
layer depth: 200 nm
initial crystallite radius: 1.5 nm
growth activation energy: 2.7 eV
growth speed prefactor: 4.6e+15 nm/s
Gamma(4/3): 0.89298
(3/(4 pi))^(1/3): 0.62035
coefficient of N^(-1/3): 0.55396
coefficient, random sampling: 0.553
mean epitaxial thickness: 55.4 nm = 5.54e-06 cm
median thickness: 54.9 nm
standard deviation of thickness: 20.1 nm
epitaxial fraction at 25 nm: 0.937
epitaxial fraction at 50 nm: 0.592
epitaxial fraction at 75 nm: 0.171
epitaxial fraction at 100 nm: 0.015
growth speed at 823 K: 0.135 nm/s
time to grow the mean thickness at 823 K: 411.7 s
growth speed at 923 K: 8.321 nm/s
time to grow the mean thickness at 923 K: 6.7 s
simulated thickness, 823 K: 55.3 nm
simulated thickness, 923 K: 55.3 nm
simulated thickness, 1 K/s ramp from 823 K: 55.3 nm
mean thickness after 400 s at 823 K: 46.4 nm
mean thickness after 400 s at 923 K: 55.4 nm
blocked straight paths, equal speeds: 0.0 %
blocked straight paths, r = 0.5: 2.1 %
mean with finite layer depth: 55.41 nm
mean with initial radius: 53.91 nm
mean if N is doubled: 44.0 nm
mean if N is halved: 69.8 nm
trial nucleation rate: 1e+09 cm^-3 s^-1
thickness loss at trial rate, 823 K: 3.9e-03 %
nucleation rate for 1 % loss, 823 K: 2.7e+11 cm^-3 s^-1
thickness loss at trial rate, 923 K: 6.3e-05 %
nucleation rate for 1 % loss, 923 K: 1.6e+13 cm^-3 s^-1
extra activation energy of slow crystallites: 0.1 eV
speed ratio r at 823 K: 0.500
first-contact height, formula, 823 K: 106.5 nm
first-contact height, simulated, 823 K: 106.7 nm
speed ratio r at 923 K: 0.583
first-contact height, formula, 923 K: 92.8 nm
first-contact height, simulated, 923 K: 92.9 nm
done: every assertion held
```
